How does conductivity scale in a tomographic two-dimensional electron liquid?

**Question.** A clean two-dimensional electron liquid is driven by a weak force that points along y and varies along x as exp(ikx). Collisions between electrons conserve momentum, but they relax the even angular harmonics of the distribution quickly and the odd ones slowly. How does the conductivity σ(k) fall with k between the viscous and ballistic regimes, how wide is the intermediate regime, and would a semiconductor well show it?

**Answer.** The two kinds of relaxation rate come first, then the response, and then the numbers.

**Why odd harmonics are slow**

Atomic units are used in the algebra, with k_B = 1, so rates and temperatures are energies. The band is parabolic with mass M, the Fermi line is a circle of radius p_F, and T ≪ E_F.

Let two electrons have momenta P/2 + q and P/2 − q. Conservation of momentum fixes P. The pair energy is P²/(4M) + q²/M, so |q| is fixed too, and a collision can do no more than turn q. The two energies differ by P·q/M, which thermal occupation limits to a few T. If the two momenta are not nearly parallel, |q| is comparable with p_F. Then q stays within an angle of about T/(vP) of the line perpendicular to P, unless P itself is below about T/v. Apart from a half turn, which merely exchanges the electrons, large turns of such a pair need nearly opposite momenta. For nearly parallel momenta q is small, and turning it changes the directions of motion only slightly.

Take P ≪ p_F along x and q initially along y, and turn q by a small angle δ. To leading order both electrons turn by δ, and their momenta change in length by −Pδ/2 and +Pδ/2. With ε = P/(2p_F), their initial directions are π/2 − ε and −π/2 + ε. A disturbance of the form p exp(imθ), summed over the pair, therefore changes by

ΔS = 2i m p_F δ cos[m(π/2 − ε)] − i P δ sin[m(π/2 − ε)].

For even m and mε ≪ 1 the cosine is close to ±1, and

|ΔS|/p_F ≈ 2mδ.

For odd m the cosine becomes ±sin(mε) ≈ ±mP/(2p_F), while the sine becomes ±1 with the same sign. The two terms then combine to

|ΔS|/p_F ≈ (m² − 1) Pδ/p_F = (m² − 1) ω/(2E_F),

where ω = P p_F δ/M is the change in the energy difference of the pair. The result vanishes for m = 1, as momentum conservation demands. For other odd m it is small because ω is a few T, and it does not depend on P.

Relaxation rates follow from |ΔS|² averaged over collisions. The number of partners in an interval dP is proportional to dP, and the allowed range of turns is about T/(vP), so the weight is dP/P. Even harmonics relax strongly through the nearly head-on pairs, at a rate of order

γ ~ T²/E_F

for interactions of order one. Odd harmonics collect equal contributions from each logarithmic interval between P ~ mT/v and P ~ p_F/m, which gives

γ_m ~ γ (T/E_F)² m⁴ ln[2E_F/(m²T)].

The logarithm in this form belongs to the fixed shape p exp(imθ), as discussed below. The estimate fails once m²T/E_F ~ 1. At larger m the odd rates gradually approach the even ones.

A numerical golden-rule integral with a constant matrix element and the trial function p exp(imθ) supports the estimate. At T/E_F = 10⁻⁴ the odd rate grows between m = 5 and 9 with mean exponent 3.74. Between T/E_F = 10⁻⁴ and 10⁻³ the ratio of the m = 5 rate to the m = 2 rate grows as T to the power 1.81. The logarithm, which shrinks as m or T rises, pulls the exponents below 4 and 2. The trial function fixes how the disturbance varies with energy near the Fermi line. If that variation is free to adjust, the odd rates at T/E_F = 10⁻⁴ fall to 0.46 of their value for m = 3 and to 0.64 for m = 9, so these odd rates are upper estimates. Most of the logarithm in temperature then disappears, and the two exponents become 4.05 and 1.92.

The scaling model drops the logarithm, and also a slow growth of the even rates with m. Its power laws are therefore idealized, and the dropped corrections shift the exponent noticeably, as shown below. All even rates equal γ, γ₁ = 0, and odd rates from m = 3 are γ'm⁴ until they saturate at γ, near

m_c = (γ/γ')^(1/4) ≫ 1.

**From the kinetic equation to a chain**

Write the disturbance as (−∂f₀/∂E) Fv f(θ) exp(ikx), where f₀ is the equilibrium distribution, E the electron energy and F the force amplitude. The static linearized kinetic equation is

(ikv cos θ + collision operator) f = sin θ.

A static transverse electric field has a curl, so for an electric drive this is the limit of slow oscillation. With density n and D = n/M, the current gives σ = 2D⟨f sin θ⟩, the brackets being an angular average. Reflection θ → −θ reverses the source and leaves the operator unchanged, so f = Σ f_m sin mθ and σ = D f₁. Because

cos θ sin mθ = ½[sin(m+1)θ + sin(m−1)θ],

the harmonics form a chain:

(ikv/2) f₂ = 1,

γ_m f_m + (ikv/2)(f_{m−1} + f_{m+1}) = 0 for m ≥ 2.

Put f_m = −(ikv/2) f_{m−1}/G_m and z = (kv)²/4. The second equation becomes G_m = γ_m + z/G_{m+1}, and the first becomes (z/G₂) f₁ = 1. Therefore

σ = D/Γ, Γ = z/(γ₂ + z/(γ₃ + z/(γ₄ + …))).

Γ is the rate at which the nonuniform flow loses momentum at its own wavevector.

**The intermediate law**

The even harmonics can be eliminated without further approximation, since each obeys

f_m = −(ikv/2γ)(f_{m−1} + f_{m+1}).

Substitution into the equations for odd m gives

γ_m f_m + (z/γ)(f_{m−2} + 2f_m + f_{m+2}) = 0 for m ≥ 3,

(z/γ)(f₁ + f₃) = 1.

The signs alternate along the odd chain. Setting g_m = (−1)^((m−1)/2) f_m removes the alternation:

(z/γ)(g_{m−2} − 2g_m + g_{m+2}) = γ_m g_m,

(z/γ)(g₁ − g₃) = 1.

This is diffusion in harmonic number, fed at m = 1 and drained by the odd rates. When g varies slowly with m, the second difference over steps of two is 4g″, and

[(kv)²/γ] g″ = γ'm⁴ g.

Lengths in m are then measured by

m* = [(kv)²/(γγ')]^(1/6).

With x = m/m* and g proportional to φ(x), the equation is φ″ = x⁴φ. To solve it, set φ = √x w(s) with s = x³/3. Differentiating twice gives

φ″ = x^(9/2) w″ + 3x^(3/2) w′ − ¼x^(−3/2) w,

where primes on w refer to s. Equating this to x^(9/2) w and dividing by x^(9/2) gives

w″ + w′/s − [1 + 1/(36s²)] w = 0.

The decaying solution is the modified Bessel function K_{1/6}(s). Its expansion near s = 0 gives

φ ≈ ½[Γ_E(1/6) 6^(1/6) + Γ_E(−1/6) 6^(−1/6) x],

where Γ_E is Euler's gamma function. Since Γ_E(−1/6) = −6Γ_E(5/6) and Γ_E(1/6) = 6Γ_E(7/6), the ratio of slope to value is

C = −φ′(0)/φ(0) = 6^(−1/3) Γ_E(5/6)/Γ_E(7/6) = 0.6696.

The feeding condition fixes the amplitude. The difference g₁ − g₃ is about −2g′(0), because the curvature is negligible near the origin, so g′(0) = −2γ/(kv)². Then g(0) = −g′(0) m*/C, and g₁ = g(0) + g′(0) gives

σ = D [2γ/(kv)²] (m*/C − 1).

For m* ≫ 1 the final −1 is a small correction, and

σ = (2D/C) γ^(5/6) γ'^(−1/6) (kv)^(−5/3).

Of the exponent, −2 comes from hopping through the damped even harmonics and +1/3 from the growth of m* with k. Equivalently, the effective viscosity Γ/k² is its long-wave value v²/(4γ) times 2C/m*, and falls as k^(−1/3). The regime is called tomographic. About three quarters of its current is carried by electrons moving within an angle of 2/m* of the wavefronts, which is a narrow set of directions.

Alternation alone does not fix the exponent. If the odd rates grow as m^p, balancing the two sides gives m* ∝ k^(2/(p+2)), so

σ ∝ k^(−2 + 2/(p+2)).

Quartic growth gives −5/3, and quadratic growth would give −3/2.

**The two outer regimes**

At small k the continued fraction ends at its first level, with Γ = z/γ and

σ = 4Dγ/(kv)².

This is viscous flow. Its line crosses the tomographic one at m* = 2C, or

kv = (2C)³ (γγ')^(1/2) = 2.40 (γγ')^(1/2).

At large k, consider first the saturated part of the chain, where all rates are γ. There G = γ + z/G, which gives G ≈ kv/2 when kv ≫ γ. Below m_c the odd damping is weaker. If it is neglected, crossing one even and one odd site changes a value H of z/G into H/(1 + γH/z). With H ≈ kv/2 the relative change is about 2γ/(kv). There are about m_c/2 such pairs, so the total is about γm_c/(kv). For kv ≫ γm_c it is negligible, and

σ = 2D/(kv).

This line meets the tomographic one at

kv = C^(−3/2) γ^(5/4) γ'^(−1/4) = 1.83 γm_c.

The upper edge therefore lies well above kv = γ. Electrons moving within 1/m* of the wavefronts cross them at a rate of about kv/m*, and this slower rate is the one that competes with γ.

The ratio of the two edges in k is 0.76(γ/γ')^(3/4), which grows roughly as (E_F/T)^(3/2).

An ideal liquid with γ'/γ = 10⁻¹² shows the regimes clearly. Evaluating the continued fraction gives local exponents d ln σ/d ln k of −2.000, −1.666 and −1.001 at kv/γ = 10⁻⁸, 10 and 10⁶. At kv = 10γ it gives σγ/D = 6.415 against 6.435 from the power law. The 0.3% difference is the −1 beside m*/C. The exponent stays within 0.05 of −5/3 over 6.8 decades of k. With all rates from m = 2 equal to γ, it passes through that band in 0.12 decade. For these idealized rates, the comparison separates a scaling regime from a mere crossing between −2 and −1.

Rates from the golden-rule integral include the corrections that the scaling model drops. At T/E_F = 10⁻⁴ they give a nearly constant exponent between −1.53 and −1.55 from kv = 0.01γ to 10γ, where γ is the m = 2 rate. With the energy dependence of the disturbance free to adjust, it lies between −1.55 and −1.57. The intermediate regime is still there, but its exponent lies between −3/2 and −5/3. A measured value of about −1.55 would therefore not rule out nearly quartic growth of the odd rates.

**How large is the effect in a well?**

Take round parameters in the rough regime of a high-mobility GaAs quantum well: density 3×10⁻⁵ Å⁻², mass 0.067 electron masses and temperature 5 K. Then

k_F = (2πn)^(1/2) = 0.0137 Å⁻¹,

ħv = ħ²k_F/M = 1.56 eV Å,

E_F = ħv k_F/2 = 0.0107 eV.

The thermal energy is 4.31×10⁻⁴ eV, so T/E_F = 0.040. The even rate is set to the rough scale

γ = (4.31×10⁻⁴)²/0.0107 = 1.73×10⁻⁵ eV.

The golden-rule integral supplies the other rates relative to m = 2. They are 0.09, 0.33, 0.56 and 0.70 for m = 3, 5, 7 and 9, while the even ones from 4 to 8 lie between 1.09 and 1.16. The alternation is clear, but the odd rates do not grow quartically. Quartic growth is expected to fail near m = (E_F/T)^(1/2) ≈ 5, so there is little room for a power law.

Matching γ'm⁴ to the m = 3 rate gives

γ' = 0.0898 × 1.73×10⁻⁵/81 = 1.92×10⁻⁸ eV.

The edge formulas place the window between wavelengths 2π/k of 7.1×10⁶ Å (about 710,000 nm) and 5.7×10⁴ Å (about 5,700 nm). At its logarithmic middle, 6.3×10⁵ Å, the power law gives an effective mobility σ/(ne) of 1.12×10⁷ cm²/Vs. The continued fraction with the computed rates gives 0.96×10⁷ cm²/Vs. The power law is thus about 16% above the continued-fraction value, but the local exponent is −1.49, and it drifts from −1.35 at 10⁵ Å to −1.54 at 10⁶ Å. This well therefore shows a crossover and no tomographic plateau.

The alternation still changes the magnitude. The table gives σ/(ne) in 10⁶ cm²/Vs without momentum loss, with its exponent, and then the value when all rates from m = 2 equal γ.

| Wavelength (Å) | Alternating | Exponent | Equal rates |
|---|---:|---:|---:|
| 10⁴ | 0.040 | −1.12 | 0.036 |
| 10⁵ | 0.69 | −1.35 | 0.42 |
| 3×10⁵ | 3.2 | −1.45 | 1.8 |
| 10⁶ | 19 | −1.54 | 13 |
| 10⁷ | 1260 | −1.98 | 1250 |

At fixed γ, slow odd harmonics raise the conductivity by a factor of about 1.8 at 3×10⁵ Å, and by little at either end. These numbers use the fixed trial shape. Freeing its energy dependence lowers the rates from m = 2 to 9 by 5–7%, lowers σ by 2% at the middle wavelength and by 5% at 10⁷ Å, and moves the exponents by about 0.01 at most.

**What a real well changes**

In a real well, impurities and lattice vibrations take momentum from the electrons. A mobility of 10⁷ cm²/Vs is reached in very clean samples at low temperature and is optimistic at 5 K, where lattice vibrations add to the loss. It corresponds to a loss rate of 1.7×10⁻⁶ eV. This slightly exceeds the collisional m = 3 rate of 1.6×10⁻⁶ eV. Adding the loss to every harmonic from m = 1 multiplies σ at the middle wavelength by 0.48. At 10⁷ Å it reduces σ/(ne) to 9.9×10⁶ cm²/Vs, so the viscous rise is hidden behind ordinary momentum loss. The gain from alternation at 3×10⁵ Å drops from 1.8 to 1.5. An equal loss for every harmonic is also the favourable case, because remote dopants scatter mostly through small angles and damp higher harmonics faster than m = 1. A model with a Gaussian spread of scattering angles and a total scattering rate 10 to 50 times the momentum loss adds 0.6γ to 0.8γ at m = 3, and the gain falls to between 1.1 and 1.2.

Cooling alone is no sure remedy. It widens the ideal window but lowers γ as T². For the scaling law to survive, the loss must be small beside γ'm*⁴, which varies as k^(4/3). One decade below the upper edge, at kv = C^(−3/2)γm_c/10, it equals 10^(−4/3)γ/C² = 0.104γ. One clean decade thus needs the extra damping of the odd harmonics near m*, which can greatly exceed the loss read from the mobility, to lie far below 0.104γ, besides T/E_F small enough for the window to exist. In the ideal liquid with γ'/γ = 10⁻¹², a loss of 0.01γ already moves the exponent at this point from −1.66 to −1.57. In the well 0.104γ is 1.8×10⁻⁶ eV, which is about equal to the loss.

Other uncertainties remain. Doubling all collision rates at the middle wavelength raises σ by a factor of 1.44, so the rough choice of γ matters. The interaction parameter r_s is 1.0 for a relative permittivity of 13, so a constant matrix element is a model and not a controlled weak-coupling result. The ratio k/k_F is 7×10⁻⁴, which suits a semiclassical description. At the middle wavelength and without momentum loss, a field of about 0.1 V/cm would give a drift velocity of vT/E_F. The Fermi circle is then shifted by more than its thermal smearing T/v in momentum, so linear response needs a field well below that. Device walls, which would mix many wavevectors, are not included.
